# Dipole moment per step atom from a vicinal surface's work function: a program that tests the result

```python
# Result under test: a work-function change dPhi of a stepped metal surface
# implies an outward excess dipole per step atom
#     p = -eps0 * L * a * dPhi / e
# L: step spacing along the macroscopic surface, a: atomic spacing along a step,
# dPhi: work function of stepped minus flat surface (joule in the formula),
# e: elementary charge. p includes the screening charge of the metal.
# SI units are used internally; a polarizability volume is alpha/(4 pi eps0).
import numpy as np
from scipy.constants import e, epsilon_0 as eps0, c, pi
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.special import zeta

nm = 1e-9
debye = 1e-21 / c
L = 2.0 * nm
a = 0.288 * nm
lowering = 0.18                       # eV, numerically also volt
dPhi = -lowering * e


def dipole_from_shift(shift_joule, spacing, atom_spacing):
    return -eps0 * spacing * atom_spacing * shift_joule / e


area = L * a
p = dipole_from_shift(dPhi, L, a)

# Smooth neutral charge profile: integrate Poisson's equation twice and
# compare the potential jump with the first moment of the charge.
z = np.linspace(-1.5 * nm, 1.5 * nm, 20001)


def gaussian(center, width):
    return np.exp(-((z - center) / width)**2 / 2) / (width * np.sqrt(2 * pi))


rho = 0.1 * (gaussian(0.05 * nm, 0.06 * nm) - gaussian(-0.03 * nm, 0.11 * nm))
slope = -cumulative_trapezoid(rho, z, initial=0) / eps0
jump_profile = trapezoid(slope, z)
moment_profile = trapezoid(z * rho, z)
assert jump_profile > 0
assert abs(jump_profile / (moment_profile / eps0) - 1) < 1e-5


# Explicit Coulomb sum over a disc of finite charge pairs. The leading
# finite-disc error is proportional to 1/radius and is extrapolated away.
def lattice_disc(radius):
    ix = np.arange(-int(radius / L), int(radius / L) + 1)
    iy = np.arange(-int(radius / a), int(radius / a) + 1)
    x, y = np.meshgrid(ix * L, iy * a, indexing="ij")
    inside = x**2 + y**2 <= radius**2
    return x[inside], y[inside]


small_disc = lattice_disc(150 * nm)
large_disc = lattice_disc(300 * nm)


def pair_potential(x0, z0, charge, half_separation):
    values = []
    for x, y in (small_disc, large_disc):
        lateral2 = (x - x0)**2 + y**2
        upper = 1 / np.sqrt(lateral2 + (z0 - half_separation)**2)
        lower = 1 / np.sqrt(lateral2 + (z0 + half_separation)**2)
        values.append(charge * np.sum(upper - lower) / (4 * pi * eps0))
    return 2 * values[1] - values[0]


half_sep = 0.05 * nm
pair_charge = p / (2 * half_sep)
jump_sum = (pair_potential(0, 4 * nm, pair_charge, half_sep)
            - pair_potential(0, -4 * nm, pair_charge, half_sep))
assert abs(jump_sum / lowering - 1) < 1e-4

# A charge above a grounded conductor: its image gives the outer potential.
image_charge = p / half_sep
outer_potential = pair_potential(0, 4 * nm, image_charge, half_sep)
assert abs(outer_potential / lowering - 1) < 1e-4

# Lateral ripple; the finite charge height changes it by less than one percent.
height = 2 * nm
ripple = 4 * lowering * np.exp(-2 * pi * height / L)
ripple_sum = (pair_potential(0, height, image_charge, half_sep)
              - pair_potential(L / 2, height, image_charge, half_sep))
assert abs(ripple_sum / ripple - 1) < 0.01

# Uniform double layer on a staircase, using periodic line dipoles. Risers are
# taken at right angles to the terraces; the slanted microfacets of close-packed
# fcc steps give the terraces a smaller share and the risers a larger one.
# Unit layer strength means a flat layer has unit potential jump.
step_height = a * np.sqrt(2 / 3)      # close-packed layer spacing
theta = np.arcsin(step_height / L)
fractions = (np.arange(4000) + 0.5) / 4000


def segment_potential(point, start, tangent, length):
    source = start + tangent * length * fractions
    kernel = 1j * tangent / np.tan(pi * (point - source) / L)
    return length * np.mean(kernel.real) / (2 * L)


terrace_tangent = np.exp(1j * theta)
riser_tangent = -1j * terrace_tangent
terrace_length = L * np.cos(theta)
corner = terrace_tangent * terrace_length


def staircase(point, with_riser):
    value = segment_potential(point, 0, terrace_tangent, terrace_length)
    if with_riser:
        value += segment_potential(point, corner, riser_tangent, step_height)
    return value


full_jump = staircase(0.3*L + 0.5j*L, True) - staircase(0.3*L - 0.5j*L, True)
terrace_jump = staircase(4j * L, False) - staircase(-4j * L, False)
assert abs(full_jump - 1) < 1e-5
assert abs(terrace_jump - np.cos(theta)**2) < 1e-5
riser_share = 1 - terrace_jump
riser_dipole = dipole_from_shift(-riser_share * e, L, a)

# Dipole lattice sum: direct disc sum plus continuum tail against the formula.
S_row = 2 * zeta(3) / a**3
S_other = 2 * pi**2 / (3 * a * L**2)
x, y = large_disc
distance = np.sqrt(x**2 + y**2)
S_direct = np.sum(distance[distance > 0]**-3) + 2*pi/(area * 300*nm)
assert abs((S_direct - S_row) / S_other - 1) < 2e-3

# Coupled polarizable dipoles at a conductor. Factor two is the image field.
alpha_volume = 0.005 * nm**3
depolarization = ((1 + 2 * alpha_volume * (S_row + S_other))
                  / (1 + 2 * alpha_volume * S_row))
p_isolated = p * depolarization


def central_dipole(row_half_count, atom_half_count=50):
    ix = np.arange(-row_half_count, row_half_count + 1)
    iy = np.arange(-atom_half_count, atom_half_count + 1)
    gx, gy = np.meshgrid(ix * L, iy * a, indexing="ij")
    gx, gy = gx.ravel(), gy.ravel()
    r = np.hypot(gx[:, None] - gx, gy[:, None] - gy)
    np.fill_diagonal(r, np.inf)
    matrix = np.eye(len(gx)) + 2 * alpha_volume / r**3
    return np.linalg.solve(matrix, np.ones(len(gx)))[len(gx) // 2]


patch_ratio = central_dipole(0) / central_dipole(8)
# The finite patch omits roughly a tenth of the inter-step lattice sum.
assert abs((patch_ratio - 1) / (depolarization - 1) - 1) < 0.18

# Sensitivities and alternative reading of the input spacing.
rounding_dipole = dipole_from_shift(-0.005 * e, L, a)
spacing_dipole = dipole_from_shift(dPhi, 0.1 * nm, a)
L_from_terrace = np.hypot(L, step_height)
p_terrace = dipole_from_shift(dPhi, L_from_terrace, a)
temperature_gap = 50.0
temperature_coefficient = 1e-4        # eV/K, assumed rough size
thermal_shift = temperature_gap * temperature_coefficient
thermal_dipole = dipole_from_shift(-thermal_shift * e, L, a)
double_spacing_lowering = p * e / (eps0 * 2 * L * a) / e

print(f"Step spacing: {L/nm:.3f} nm")
print(f"Atomic spacing along step: {a/nm:.3f} nm")
print(f"Work-function change: {dPhi/e:.3f} eV")
print(f"Vacuum permittivity: {eps0:.6e} F/m")
print(f"Elementary charge: {e:.6e} C")
print(f"One debye: {debye:.5e} C m")
print(f"Area per step atom: {area/nm**2:.4f} nm^2")
print(f"Step-atom density: {nm**2/area:.4f} nm^-2")
print(f"Excess dipole per area: {p/area:.4e} C/m")
print(f"Dipole per step atom: {p:.4e} C m")
print(f"Dipole per step atom: {p/debye:.4f} D")
print(f"Equivalent charge at 0.1 nm separation: {p/(e*0.1*nm):.4f} e")
print(f"Lowering from explicit Coulomb sum: {jump_sum:.5f} eV")
print(f"Lowering from charge-and-image sum: {outer_potential:.5f} eV")
print(f"Lowering at doubled step spacing: {double_spacing_lowering:.4f} eV")
print(f"Height for ripple estimate: {height/nm:.2f} nm")
print(f"Peak-to-trough ripple, formula: {ripple*1e3:.3f} meV")
print(f"Peak-to-trough ripple, Coulomb sum: {ripple_sum*1e3:.3f} meV")
print(f"Dipole change for 0.005 eV rounding: {rounding_dipole/debye:.4f} D")
print(f"Dipole change for 0.1 nm spacing error: {spacing_dipole/debye:.4f} D")
print(f"Close-packed step height: {step_height/nm:.4f} nm")
print(f"Miscut angle: {np.degrees(theta):.2f} degrees")
print(f"Spacing if 2.0 nm is terrace width: {L_from_terrace/nm:.4f} nm")
print(f"Dipole if 2.0 nm is terrace width: {p_terrace/debye:.4f} D")
print(f"Staircase double-layer jump / flat jump: {full_jump:.6f} (no unit)")
print(f"Terraces-only jump / flat jump: {terrace_jump:.6f} (no unit)")
print(f"Riser convention shift per V of flat jump: {riser_dipole/debye:.4f} D")
print(f"Assumed polarizability volume: {alpha_volume/nm**3:.4f} nm^3")
print(f"Lattice sum within one step: {S_row*nm**3:.3f} nm^-3")
print(f"Lattice sum from other steps: {S_other*nm**3:.3f} nm^-3")
print(f"Isolated-step / in-situ dipole: {depolarization:.4f} (no unit)")
print(f"Same ratio from finite coupled patch: {patch_ratio:.4f} (no unit)")
print(f"Estimated dipole per atom of isolated step: {p_isolated/debye:.4f} D")
print(f"Assumed temperature mismatch: {temperature_gap:.0f} K")
print(f"Assumed thermal coefficient: {temperature_coefficient*1e3:.2f} meV/K")
print(f"Thermal work-function error: {thermal_shift*1e3:.2f} meV")
print(f"Dipole error from temperature mismatch: {thermal_dipole/debye:.4f} D")
print("OK")
```

Output:

```
Step spacing: 2.000 nm
Atomic spacing along step: 0.288 nm
Work-function change: -0.180 eV
Vacuum permittivity: 8.854188e-12 F/m
Elementary charge: 1.602177e-19 C
One debye: 3.33564e-30 C m
Area per step atom: 0.5760 nm^2
Step-atom density: 1.7361 nm^-2
Excess dipole per area: 1.5938e-12 C/m
Dipole per step atom: 9.1800e-31 C m
Dipole per step atom: 0.2752 D
Equivalent charge at 0.1 nm separation: 0.0573 e
Lowering from explicit Coulomb sum: 0.18000 eV
Lowering from charge-and-image sum: 0.18000 eV
Lowering at doubled step spacing: 0.0900 eV
Height for ripple estimate: 2.00 nm
Peak-to-trough ripple, formula: 1.345 meV
Peak-to-trough ripple, Coulomb sum: 1.350 meV
Dipole change for 0.005 eV rounding: 0.0076 D
Dipole change for 0.1 nm spacing error: 0.0138 D
Close-packed step height: 0.2352 nm
Miscut angle: 6.75 degrees
Spacing if 2.0 nm is terrace width: 2.0138 nm
Dipole if 2.0 nm is terrace width: 0.2771 D
Staircase double-layer jump / flat jump: 1.000000 (no unit)
Terraces-only jump / flat jump: 0.986176 (no unit)
Riser convention shift per V of flat jump: 0.0211 D
Assumed polarizability volume: 0.0050 nm^3
Lattice sum within one step: 100.642 nm^-3
Lattice sum from other steps: 5.712 nm^-3
Isolated-step / in-situ dipole: 1.0285 (no unit)
Same ratio from finite coupled patch: 1.0255 (no unit)
Estimated dipole per atom of isolated step: 0.2830 D
Assumed temperature mismatch: 50 K
Assumed thermal coefficient: 0.10 meV/K
Thermal work-function error: 5.00 meV
Dipole error from temperature mismatch: 0.0076 D
OK
```
